Lecturer: Small-momentum-transfer collisions have an amplitude that depends on s = ω/(qv). In the paramagnon model they give 1/τ(ε) = aε² − b|ε|³ at zero temperature, and each of 1/(κT), 1/(DT²) and 1/(ηT²) takes the form a − bT, with its own a and b. Here κ is the thermal conductivity, D the spin diffusion coefficient and η the shear viscosity.

Student: For which palladium?

Lecturer: For a model metal of that kind, one isotropic band close to ferromagnetism. Its parameters are assumed, so the numbers belong to the model and not to palladium: Landau parameter F = −0.9 in the l = 0 spin channel, Fermi velocity v = 2 × 10⁵ m/s, Fermi wavenumber kF = 12 nm⁻¹ and momentum cutoff q_c = 4 nm⁻¹.

Student: And the conventions?

Lecturer: The algebra has ħ = kB = 1. The spectrum is linear, ε = v(k − kF), and the density of states for both spins is constant, N0 = kF²/(π²v) per volume. Particle 1 gives energy ω and momentum q to particle 2, for q < q_c, and both keep their directions to leading order in q/kF. The amplitude is (A(s)/N0) σ·σ′, without exchange between the partners, where

A(s) = F/[1 + F g(s)], g(s) = ½ ∫ c dc/(c − s) over −1 < c < 1, with Im s → 0⁺.

For 0 < s < 1 this gives g = 1 − s artanh s + iπs/2. For s > 1, g is real. The static Landau amplitude is A = A(0) = F/(1 + F). With −1 < F < 0 it is negative, here −9.00.

Student: I object already. The rate is even in ε, so after ε² I expect ε⁴.

Lecturer: |ε|³ is even as well. Evenness excludes it if the rate is analytic at ε = 0, and the boundary q = ω/v of the collision region removes that premise. We can show it twice.

FIRST ROUTE: COUNTING COLLISIONS

Lecturer: Start with one particle at energy ε > 0 and T = 0. The number of pairs it can excite, per energy, is (N0/π) Im g = N0 s/2. The spin average of (σ·σ′)² is 3. The golden rule then gives

1/τ = (6/N0) ∫ d³q/(2π)³ |A(s)|² Im g(s), with 0 < ω = q·v < ε.

At fixed q the cosine between q and v is ω/(vq), so d³q = 2πq dq dω/v, and

1/τ = [3/(4πN0v)] ∫₀^ε M(ω) dω,
M(ω) = ∫ q dq s|A(s)|², from q = ω/v to q_c.

Student: If the amplitude were a constant A?

Lecturer: Then M = A²(ω/v)(q_c − ω/v), and the lower limit already gives a quadratic term. With the true amplitude, change variables to s. With s_c = ω/(vq_c),

M = (ω/v)² ∫ |A(s)|² ds/s², from s_c to 1.

Subtract and add A² in the numerator. Since |A(s)|² − A² starts at s², the subtracted integral converges down to s = 0, and

M(ω) = A² q_c ω/v − B ω²/v² + O(ω³),
B = A² + ∫₀¹ [A² − |A(s)|²] ds/s².

Student: So the cutoff sits in the first term and not in the second.

Lecturer: Yes. B depends on F alone. For F < 0 the quantity |1 + Fg|² exceeds (1 + F)² when 0 < s < 1, because −F s artanh s adds to 1 + F and the imaginary part adds its square. Hence |A(s)|² < A² and B > A² > 0. Integrating M over ω and inserting N0,

1/τ = aε² − bε³, a = 3πA²q_c/(8kF²v), b = πB/(4kF²v²).

A hole has the same rate at energy |ε|, because the linear spectrum is symmetric. That is the |ε|³.

Student: A lifetime is no transport coefficient. Forward collisions barely turn a particle.

Lecturer: They still exchange energy and spin. Write the distribution as f + f(1 − f)ψ, and let ⟨X,ψ⟩ be the sum of f(1 − f)Xψ over states, per volume. The linearised collision operator L is symmetric and non-negative, so the variational principle holds:

1/κ = min ⟨ψ,Lψ⟩/⟨X,ψ⟩², X = v k̂_z x, x = ε/T.

The numerator is one quarter of the sum, over ordered pairs and q, of the collision rate times Δ², with Δ = ψ₁ + ψ₂ − ψ₃ − ψ₄. States 3 and 4 are where particles 1 and 2 end.

Student: The Fermi functions must be integrated.

Lecturer: With n(ω) = 1/(e^(ω/T) − 1), the integral of f(ε)[1 − f(ε − ω)] over ε is ωn. The partner gives ω(1 + n). Each angular delta function gives 1/(2vq). Collecting factors, with both signs of ω,

⟨ψ,Lψ⟩ = [3/(8πv)] ∫₀^∞ dω ω n(1 + n) ∫ q dq s|A(s)|² ⟨Δ²⟩.

Take ψ = X first. Then Δ = (vω/T)(k̂₁z − k̂₂z). Both directions have component s along q, so the mean of k̂₁·k̂₂ over azimuth is s², and ⟨Δ²⟩ = (2v²ω²/3T²)(1 − s²). The momentum integral becomes

M₁(ω) = A²q_c ω/v − B₁ω²/v², B₁ = B + G, G = ∫₀¹ |A(s)|² ds.

Let I_m = ∫₀^∞ y^m e^y/(e^y − 1)² dy = m! ζ(m). With ⟨X,X⟩ = π²N0v²T/9,

1/(κT) = [3⁴/(4πkF⁴v²)] (A²q_c I₄ − B₁I₅T/v).

Student: You inserted a guess for ψ. That is an upper bound on 1/κ.

Lecturer: The form survives the minimisation. For ψ = k̂_z h(x) at fixed normalisation, and after a common power of T is taken out, the functional reads Q₀[h] − T Q₁[h]. Let h₀ minimise Q₀. A shift of h by order T changes Q₀ by order T², so the minimum is Q₀[h₀] − T Q₁[h₀]. For κ the function h₀ is odd, the mean changes of h for the two partners are opposite, and the coefficient of −ω²/v² is proportional to B⟨(h₁ − h₃)²⟩ + G⟨h₁ − h₃⟩². It is positive for every odd h other than zero.

Student: Now spin diffusion. Does σ·σ′ conserve spin?

Lecturer: It conserves the total spin, but it can swap spin between particles with different directions. Put X = σ_z v k̂_z. The static spin susceptibility is N0/(1 + F), so

1/D = [N0T/(1 + F)] min ⟨ψ,Lψ⟩/⟨X,ψ⟩².

For ψ = X, the operator σ_z v k̂₁z + σ′_z v k̂₂z has a commutator with σ·σ′ equal to v(k̂₁z − k̂₂z)[σ_z, σ·σ′]. The spin average of |[σ_z, σ·σ′]|² is 8. So 3⟨Δ²⟩ is replaced by 8v²(2/3)(1 − s²), and ⟨X,X⟩ = N0v²T/3. The result is

1/(DT²) = {6π/[(1 + F)kF²v³]} (A²q_c I₂ − B₁I₃T/v).

This is again an upper bound at ψ = X. The minimising h₀ keeps the form a − bT by the same argument, since a general h brings in the weights 1 and s² and no others.

Student: Viscosity should break it. With ψ = k̂_x k̂_y, Δ vanishes for forward collisions.

Lecturer: It vanishes for constant h, so I add one premise for the viscosity: further collisions with q of order kF, whose amplitude depends on angles and not on ω. Their energy kernel is linear in ω, so they contribute to a and not to b. Acting on a constant h, the leading collision operator gives a multiple of π² + x², whereas the viscous source X = kF v k̂_x k̂_y does not depend on x. So h₀ is even in x but not constant.

Student: And then small q enters through the change of h.

Lecturer: Precisely through H(y) = ⟨(h₁ − h₃)²⟩ at ω = yT. The cross term between the partners contains the mean of h(ε) − h(ε − ω) with weight f(ε)[1 − f(ε − ω)]. Under ε → ω − ε the weight is unchanged and, for even h, the difference changes sign, so this mean is zero. With the angular average 1/15 of (k̂_x k̂_y)², the small-q part is

⟨ψ,Lψ⟩ = [1/(20πv)] ∫₀^∞ ω n(1 + n) M(ω) H(ω/T) dω.

Since 1/η = T min ⟨ψ,Lψ⟩/⟨X,ψ⟩², we get 1/(ηT²) = a_η − b_ηT with

b_η = (45π³/4) B Y/(kF⁶v³m²),
Y = ∫₀^∞ y³e^y/(e^y − 1)² H(y) dy, m = ∫ h₀ f(1 − f) dx.

Student: Then b_η is not fixed by Landau amplitudes alone, because h₀ knows about the large-angle collisions.

Lecturer: Correct. The collision kernel's quadratic term is fixed by the Landau amplitude, v and kF. For η, the weight Y/m² also needs the leading-order solution. For κ and D with small-q collisions alone, the leading kernel has the single strength A²q_c. It scales out of the equation for h₀, and no further parameter enters b.

SECOND ROUTE: FIELD NOISE AND IMAGINARY FREQUENCY

Student: Can you get B without integrating over the pair continuum?

Lecturer: Yes. Treat the particle as a probe in a fluctuating molecular field. The spin response of the liquid is N0g/(1 + Fg), and the field on the probe is F/N0 times the spin density. By the fluctuation–dissipation theorem, the field noise that absorbs energy ω at T = 0 is (2/N0) Im Φ(s) per spin component, with

Φ(s) = F²g/(1 + Fg).

Three components and the condition ω = q·v give

1/τ = [3/(2π²N0v)] ∫₀^ε Im J(ω + i0) dω,
J(z) = ∫₀^(q_c) q dq Φ(z/(vq)).

The lower limit can be zero because Φ is real for real s > 1.

Student: It could have a pole there, a collective mode.

Lecturer: A pole needs g = −1/F > 1. Write g = ∫₀¹ c² dc/(c² − s²). In the upper half-plane, g is real when s² is negative and at no other point, and there 0 < g < 1. On the real axis beyond s = 1, g is negative. No pole exists.

Now put z = iν with ν > 0 and q = νt/v:

J(iν) = (ν/v)² ∫ t dt Φ(i/t), from 0 to vq_c/ν.

At large t, use Φ(s) = φ₀ + φ₁s + φ₂s² + …. Term by term,

J(iν) = φ₀q_c²/2 + iφ₁νq_c/v − φ₂(ν²/v²) ln(vq_c/ν) + Cν²/v² + O(ν³),

with C real. The logarithm is where the cubic rate comes from.

Student: A real logarithm makes a decay rate?

Lecturer: After continuation. Set ν = −iω, so that ν² = −ω² and ln(vq_c/ν) = ln(vq_c/ω) + iπ/2. Then

Im J = (ω q_c/v) Im φ₁ + (π/2)φ₂ω²/v².

The coefficients need a Taylor expansion and no integral. With g = 1 + u and u = iπs/2 − s² + O(s⁴),

Φ = F − [F/(1 + F)]/(1 + Au) = F − A(1 − Au + A²u² − …).

Hence φ₁ = iπA²/2 and φ₂ = −A² + π²A³/4. Inserting them reproduces aε² − bε³ with

B = −φ₂ = A²(1 − π²A/4).

Student: Does that agree with the first route's integral?

Lecturer: For the assumed F, the integral gives B = 1879.7 and the closed form gives 1879.7.

Student: Transport again, without counting collisions one by one.

Lecturer: Let O be the sum of ψ over quasiparticles. Collisions make its rate of change Ȯ a noise, and Kubo's friction formula reads ⟨ψ,Lψ⟩ = ½ ∫ dt ⟨Ȯ(t)Ȯ(0)⟩, per volume. For each q, Ȯ contains a product of two pair densities, one absorbing ω and one emitting it, with spectra 2N0 Im g (1 + n) and 2N0 Im g n. At zero net frequency their product is an integral over dω/2π. Counting each pair of densities once,

⟨ψ,Lψ⟩ = [3/(2π)] ∫ d³q/(2π)³ ∫ dω |A(s)|² (Im g)² n(1 + n) ⟨Δ²⟩, over both signs of ω.

Now |A(s)|² Im g = Im Φ, and the other factor is Im g = πs/2. So

⟨ψ,Lψ⟩ = [3/(4π²v)] ∫₀^∞ dω ω n(1 + n) Im ∫ q dq Φ(s)⟨Δ²⟩.

For heat, Δ compares the energy ω carried along k̂₁ and along k̂₂, giving (2v²ω²/3T²)(1 − s²). For spin, the commutator gives 3⟨Δ²⟩ = (16v²/3)(1 − s²). In both cases Φ is replaced by (1 − s²)Φ, whose s² coefficient is φ₂ − φ₀, where φ₀ = F²/(1 + F) = A²/(1 − A). Repeating the continuation,

B₁ = A²(1 − π²A/4) + A²/(1 − A).

The thermal integrals over ω, followed by division by ⟨X,X⟩², return the two laws for 1/(κT) and 1/(DT²) with this B₁. For viscosity, an even h leaves the two densities uncorrelated in h, so Φ enters with weight 1. Then ⟨Δ²⟩ = 2H/15, and φ₂ = −B gives b_η.

Student: Where is the specific heat?

Lecturer: In the same expansion. The Gaussian spin fluctuations contribute the thermal free energy

Ω = 3 ∫ d³q/(2π)³ ∫₀^∞ (dω/π) n(ω) Im ln[1 + F g(s)].

The s³ term of Im ln(1 + Au) is (π/2)A²(1 − π²A/12). Multiplied by q² dq, it gives dq/q between ω/v and q_c, hence ω³ ln(vq_c/ω). Using ∫₀^∞ y³/(e^y − 1) dy = π⁴/15 and C_V = −T ∂²Ω/∂T², the logarithmic term per volume is

C_V = (3π²/5) A²(1 − π²A/12)(T/v)³ ln[T/(vq_c)].

Student: The brackets differ: π²/4 against π²/12.

Lecturer: The rate uses the s² coefficient of Φ, the free energy the s³ coefficient of a logarithm. The common origin is the expansion of g in s together with the range ω/v < q < q_c. Each logarithm comes from dq/q over that range.

WHAT EACH ROUTE ASSUMES

Student: Which premises are shared?

Lecturer: The linear spectrum, a constant density of states, the amplitude A(s)σ·σ′ below q_c, leading order in q/kF, −1 < F < 0, and the variational principle for transport. For η, both add the smooth large-angle collisions.

The first route further assumes the golden rule for independent binary collisions. It needs |A(s)|² on the real interval 0 < s < 1 and leaves B as an integral.

The second assumes linear response, the fluctuation–dissipation theorem, and independent pair densities in the noise of Ȯ. It needs analyticity in the upper half-plane and uses the Taylor coefficients of Φ. The specific heat adds the Gaussian free energy.

Student: Put numbers in. I want to see whether the expansion holds up.

Lecturer: Restoring units, a = 3πA²q_c/(8ħ²vkF²) and b = πB/(4ħ³v²kF²). At ε = 1 meV the quadratic term is 30.6 ns⁻¹, and the cubic term lowers it by 2.94 %.

At T = 2 K, with ψ = X, the linear correction lowers 1/(κT) by 3.65 % and 1/(DT²) by 1.67 %. The unexpanded double integral for 1/(κT) gives a reduction of 3.59 %.

Student: And a different cutoff?

Lecturer: It changes a in proportion to q_c and leaves b as it is. Within these premises, the slope of 1/(κT) against T at ψ = X therefore measures B₁/(kF⁴v³), while its intercept depends on the cutoff.